# Thermal damping of persistent-current harmonics at fixed chemical potential: a numerical check

```python
# RESULT UNDER TEST: at fixed chemical potential mu, the persistent current
# of a clean one-channel ring, I = sum_l I_l sin(2 pi l phi), has (per spin)
#   I_l(T) = 2 e v/(pi l L) * cos(l kF L) * x/sinh(x),
#   x = pi l kB T L/(hbar v).
# L: circumference, v: Fermi velocity, kF: Fermi wave number,
# phi: flux in units of h/e, electron charge -e, E = hbar^2 k^2/(2 m).
# Ring levels: k_n = (2 pi/L)(n + phi). Internal units are SI.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

hbar, e, kB = const.hbar, const.e, const.k
mass = 0.067 * const.m_e
length = 8e-6
winding = 185            # kF L/(2 pi); an integer makes cos(l kF L) = 1
meV = 1e-3 * e


def fermi_data(kappa):
    """Wave number, velocity and energy for kF L/(2 pi) = kappa."""
    k = 2 * np.pi * kappa / length
    return k, hbar * k / mass, (hbar * k) ** 2 / (2 * mass)


def damping(x):
    return x / np.sinh(x)


def x_argument(l, kT, velocity):
    return np.pi * l * kT * length / (hbar * velocity)


def level_sum(kappa, kT, l_values, n_flux=256, cutoff=None):
    """Sine harmonics of I = -(e/L) sum v f, summed over ring levels."""
    mu = fermi_data(kappa)[2]
    top = int(4 * kappa) + 10 if cutoff is None else cutoff
    n = np.arange(-top, top + 1)[:, None]
    phi = np.arange(n_flux) / n_flux
    k = 2 * np.pi / length * (n + phi)
    occupation = expit((mu - (hbar * k) ** 2 / (2 * mass)) / kT)
    current = -(e / length) * np.sum(hbar * k / mass * occupation, axis=0)
    return np.array([2 * np.mean(current * np.sin(2 * np.pi * l * phi))
                     for l in l_values])


def pole_sum(kappa, kT, l):
    """Harmonic of the parabolic ring from the poles of the Fermi function."""
    mu = fermi_data(kappa)[2]
    w = (2 * np.arange(2000) + 1) * np.pi * kT
    k = np.sqrt(2 * mass * (mu + 1j * w)) / hbar
    return 4 * e * kT / hbar * np.sum(np.exp(1j * l * length * k).real)


def fixed_number(kappa, kT, number, spins, l_values, n_flux=64):
    """Harmonics at fixed electron number, from the exact number
    distribution of independent levels (no interaction)."""
    mu = fermi_data(kappa)[2]
    top = int(kappa) + 40
    n = np.arange(-top, top + 1)[:, None]
    phi = np.arange(n_flux) / n_flux
    energy = (hbar * 2 * np.pi / length * (n + phi)) ** 2 / (2 * mass)
    a = (mu - energy) / kT
    log_grand = np.sum(np.logaddexp(0, a), axis=0)
    n_levels = len(n)
    prob = np.zeros((n_flux, n_levels + 1))
    prob[:, 0] = 1
    for row in a:
        full, empty = expit(row)[:, None], expit(-row)[:, None]
        prob[:, 1:] = prob[:, 1:] * empty + prob[:, :-1] * full
        prob[:, :1] = prob[:, :1] * empty
    if spins == 1:
        p_number = prob[:, number]
    else:
        part = prob[:, number - n_levels:]
        p_number = np.sum(part * part[:, ::-1], axis=1)
    free_energy = -kT * (spins * log_grand + np.log(p_number))
    return np.array([l * e / hbar * 2
                     * np.mean(free_energy * np.cos(2 * np.pi * l * phi))
                     for l in l_values])


kF, vF, mu = fermi_data(winding)
temperatures = [0.02, 0.05, 0.1, 0.2, 0.3]
orders = np.array([1, 2, 3])

# Thermal average of a cosine, by quadrature (energy in units of kB T).
for t in (0.2, 0.7, 1.5):
    integral = quad(lambda s: np.cos(s * t) / (4 * np.cosh(s / 2) ** 2),
                    -60, 60, limit=400, epsabs=1e-12)[0]
    assert abs(integral - damping(np.pi * t)) < 1e-9

# Zero temperature harmonic of a small ring, including its 1/(kF L) term.
# The flux grid resolves each current jump only to about 1/n_flux.
small = 7.3
k_s, v_s, mu_s = fermi_data(small)
phase = orders * k_s * length
cold = 2 * e * v_s / (np.pi * orders * length) * (
    np.cos(phase) - np.sin(phase) / phase)
direct = level_sum(small, 1e-9 * mu_s, orders, n_flux=20000)
assert np.max(np.abs(direct - cold)) < 1e-3 * e * v_s / length

# Pole sum against level sum in a hot small ring, where curvature matters.
for l in (1, 2):
    direct = level_sum(small, 0.05 * mu_s, [l])[0]
    assert abs(direct - pole_sum(small, 0.05 * mu_s, l)) < (
        1e-9 * e * v_s / length)

# Curvature phase: here cos(kF L) = 0, so only curvature leaves a current.
k_c, v_c, mu_c = fermi_data(40.25)
x_c = 4.0
kT_c = x_c * hbar * v_c / (np.pi * length)
shift = x_c * np.pi * kT_c / (4 * mu_c)
predicted = -4 * e * kT_c / hbar * np.exp(-x_c) * np.sin(shift)
assert abs(level_sum(40.25, kT_c, [1])[0] / predicted - 1) < 0.01

# Main result against the level sum, for the example ring and for a ring
# with a general phase kF L (error there is of order 1/(kF L)).
worst = {}
for kappa, tolerance in ((winding, 2e-5), (winding + 0.1, 3e-3)):
    k_r, v_r, mu_r = fermi_data(kappa)
    envelope = 2 * e * v_r / (np.pi * orders * length)
    errors = []
    for T in temperatures:
        formula = envelope * np.cos(orders * k_r * length) * damping(
            x_argument(orders, kB * T, v_r))
        direct = level_sum(kappa, kB * T, orders)
        errors.append(np.max(np.abs(direct - formula) / envelope))
    worst[kappa] = max(errors)
    assert worst[kappa] < tolerance

# Fixed number of spinless electrons: the argument is halved.
envelope = 2 * e * vF / (np.pi * orders * length)
for T in (0.05, 0.1, 0.3):
    x = x_argument(orders, kB * T, vF)
    ratio = fixed_number(winding, kB * T, 2 * winding, 1, orders) / envelope
    assert np.max(np.abs(ratio - damping(x / 2))) < 2e-3
    assert abs(ratio[0] - damping(x[0])) > 0.02

# One scatterer: first harmonic follows Re(t exp(i k L)) at large x.
# Lattice ring at band centre, hopping 1, one site raised by 'barrier'.
barrier = 1.5
t_amp = 2j / (2j - barrier)
reduced = []
for sites in (40, 41):
    kT_l = 6 / (np.pi * sites)           # makes x = 3
    flux = np.arange(16) / 16
    omega = []
    for f in flux:
        H = np.zeros((sites, sites), complex)
        for j in range(sites - 1):
            H[j, j + 1] = H[j + 1, j] = -1
        H[0, -1] = -np.exp(2j * np.pi * f)
        H[-1, 0] = np.conj(H[0, -1])
        H[0, 0] = barrier
        omega.append(-kT_l * np.sum(
            np.logaddexp(0, -np.linalg.eigvalsh(H) / kT_l)))
    first = 2 * np.mean(np.array(omega) * np.cos(2 * np.pi * flux))
    value = first * np.sinh(3.0) / (2 * kT_l)
    assert abs(value - (t_amp * 1j ** sites).real) < 0.01
    reduced.append(value)
assert abs(np.hypot(*reduced) - abs(t_amp)) < 0.01

# Phase-averaged ln(transmission) adds for scatterers in series, hence
# typical |t| = exp(-L/(2 l_b)) for weak reflection dL/l_b per length dL.


def transfer(trans):
    r = np.sqrt(1 - trans)
    return np.array([[1, r], [r, 1]], complex) / np.sqrt(trans)


logs = []
for angle in 2 * np.pi * np.arange(400) / 400:
    free = np.diag([np.exp(1j * angle), np.exp(-1j * angle)])
    total = transfer(0.7) @ free @ transfer(0.5)
    logs.append(-2 * np.log(abs(total[0, 0])))
assert abs(np.mean(logs) - np.log(0.7 * 0.5)) < 1e-9

# Worked example.
spin = 2
nA = 1e-9
T_scale = hbar * vF / (np.pi * kB * length)
x_half = brentq(lambda x: damping(x) - 0.5, 0.1, 10)
print("INPUT (rough GaAs ring regime)")
print(f"effective mass = {mass / const.m_e:.3f} m_e")
print(f"circumference L = {length * 1e6:.1f} um")
print(f"kF L/(2 pi) = {winding}, spin factor = {spin}")
print("DERIVED")
print(f"kF = {kF * 1e-9:.4f} 1/nm")
print(f"Fermi energy mu = {mu / meV:.2f} meV")
print(f"Fermi velocity v = {vF:.4e} m/s")
print(f"level spacing h v/L = {const.h * vF / length / meV:.4f} meV")
print(f"T scale hbar v/(pi kB L) = {T_scale * 1e3:.2f} mK")
print(f"x at half amplitude = {x_half:.4f}")
print(f"T at half amplitude, l=1 = {x_half * T_scale * 1e3:.1f} mK")
for l in (1, 2):
    amp = spin * 2 * e * vF / (np.pi * l * length)
    print(f"T=0 amplitude l={l}: {amp / nA:.3f} nA")
print("HARMONICS: T, l, x, x/sinh x, formula, level sum")
for T in temperatures:
    summed = spin * level_sum(winding, kB * T, [1, 2])
    for l in (1, 2):
        x = x_argument(l, kB * T, vF)
        amp = spin * 2 * e * vF / (np.pi * l * length) * damping(x)
        print(f"{T * 1e3:.0f} mK, {l}, {x:.4f}, {damping(x):.5f}, "
              f"{amp / nA:.4f} nA, {summed[l - 1] / nA:.4f} nA")
print(f"largest error/envelope, example: {worst[winding]:.1e}")
print(f"same, kF L/(2 pi)={winding + 0.1:.1f}: "
      f"{worst[winding + 0.1]:.1e}")
coarse = level_sum(winding, kB * 0.1, [1], n_flux=128, cutoff=230)[0]
fine = level_sum(winding, kB * 0.1, [1], n_flux=256, cutoff=460)[0]
print(f"shift, flux mesh and cutoff doubled: "
      f"{spin * abs(fine - coarse) / nA:.1e} nA")

print("NEGLECTED EFFECTS at 100 mK, l=1")
kT = kB * 0.1
x1 = x_argument(1, kT, vF)
radius = length / (2 * np.pi)
permittivity = 13.0
capacitance = 8 * const.epsilon_0 * permittivity * radius
charging = e ** 2 / (2 * capacitance)
print(f"rough relative permittivity = {permittivity:.0f}")
print(f"disc-estimate capacitance = {capacitance * 1e15:.2f} fF")
print(f"charging e^2/(2C) = {charging / meV:.3f} meV "
      f"= {charging / kT:.1f} kB T")
one = fixed_number(winding, kT, 2 * winding, 1, [1])[0] / envelope[0]
two = fixed_number(winding, kT, 4 * winding, 2, [1])[0] / (2 * envelope[0])
print(f"factor: fixed mu {damping(x1):.4f}")
print(f"factor: fixed N, spinless {one:.4f}")
print(f"factor: fixed N, two spins {two:.4f}")
back_length = 10e-6
print(f"rough backscattering length = {back_length * 1e6:.0f} um")
print(f"typical |t| = {np.exp(-length / (2 * back_length)):.3f}")
alpha = 0.6 / e
slow = 1 / np.sqrt(1 + 4 * alpha * mu)
print(f"rough nonparabolicity = {alpha * e:.1f} 1/eV")
print(f"velocity change = {100 * (slow - 1):.2f} %")
print(f"factor with that velocity = {damping(x1 / slow):.4f}")
print(f"curvature phase = {x1 * np.pi * kT / (4 * mu):.1e} rad")
field = const.h / e / (np.pi * radius ** 2)
g_factor = 0.44
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * field
print(f"field for one flux quantum = {field * 1e3:.3f} mT")
print(f"Zeeman splitting/(kB T), rough |g|={g_factor}: {zeeman / kT:.1e}")
print(f"one-channel hard-wall width < "
      f"{np.sqrt(3) * np.pi / kF * 1e9:.1f} nm")
print("OK")
```

Output:

```
INPUT (rough GaAs ring regime)
effective mass = 0.067 m_e
circumference L = 8.0 um
kF L/(2 pi) = 185, spin factor = 2
DERIVED
kF = 0.1453 1/nm
Fermi energy mu = 12.01 meV
Fermi velocity v = 2.5106e+05 m/s
level spacing h v/L = 0.1298 meV
T scale hbar v/(pi kB L) = 76.30 mK
x at half amplitude = 2.1773
T at half amplitude, l=1 = 166.1 mK
T=0 amplitude l=1: 6.402 nA
T=0 amplitude l=2: 3.201 nA
HARMONICS: T, l, x, x/sinh x, formula, level sum
20 mK, 1, 0.2621, 0.98864, 6.3291 nA, 6.3291 nA
20 mK, 2, 0.5242, 0.95562, 3.0589 nA, 3.0589 nA
50 mK, 1, 0.6553, 0.93186, 5.9656 nA, 5.9656 nA
50 mK, 2, 1.3106, 0.76225, 2.4399 nA, 2.4399 nA
100 mK, 1, 1.3106, 0.76225, 4.8798 nA, 4.8798 nA
100 mK, 2, 2.6212, 0.38323, 1.2267 nA, 1.2267 nA
200 mK, 1, 2.6212, 0.38323, 2.4534 nA, 2.4534 nA
200 mK, 2, 5.2424, 0.05544, 0.1775 nA, 0.1775 nA
300 mK, 1, 3.9318, 0.15425, 0.9875 nA, 0.9875 nA
300 mK, 2, 7.8637, 0.00605, 0.0194 nA, 0.0194 nA
largest error/envelope, example: 5.0e-07
same, kF L/(2 pi)=185.1: 6.9e-04
shift, flux mesh and cutoff doubled: 5.5e-14 nA
NEGLECTED EFFECTS at 100 mK, l=1
rough relative permittivity = 13
disc-estimate capacitance = 1.17 fF
charging e^2/(2C) = 0.068 meV = 7.9 kB T
factor: fixed mu 0.7623
factor: fixed N, spinless 0.9319
factor: fixed N, two spins 0.8969
rough backscattering length = 10 um
typical |t| = 0.670
rough nonparabolicity = 0.6 1/eV
velocity change = -1.41 %
factor with that velocity = 0.7566
curvature phase = 7.4e-04 rad
field for one flux quantum = 0.812 mT
Zeeman splitting/(kB T), rough |g|=0.44: 2.4e-03
one-channel hard-wall width < 37.4 nm
OK
```
